# Zeros of the Polarisation Step in Tilted InGaN/GaN Wells: verification in Python

```python
"""Normal polarisation step of coherent InGaN on GaN at growth tilt theta.

Result under test: step = cos(theta) * N(t) / D(t), t = sin(theta)^2, with N and
D quadratic in t. Thus the step vanishes at 90 degrees, and at each root of N.
Step = layer minus GaN, along the growth normal; crystal z axis = +[0001].
eps1, eps3: misfit strains along a and c; C: stiffness (GPa); e31, e33, e15:
proper piezoelectric constants (C/m^2); dP0: spontaneous step (C/m^2), including
the change of basal cell area. All material constants are rough typical values.
"""
import itertools
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.optimize import brentq, minimize

GAN = dict(a=3.189, c=5.185, C11=390., C12=145., C13=106., C33=398., C44=105.,
           e31=-0.37, e33=0.67, e15=-0.30, P=-0.034)
INN = dict(a=3.545, c=5.703, C11=223., C12=115., C13=92., C33=224., C44=48.,
           e31=-0.45, e33=0.81, e15=-0.40, P=-0.042)
BOWING = 0.04        # C/m^2, rough, spontaneous polarisation
KAPPA = 10.0         # rough static relative permittivity
WELL_NM = 3.0
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])


def make_layer(x, bowing=BOWING, **changes):
    m = {k: (1 - x) * GAN[k] + x * INN[k] for k in GAN}
    m['P'] += bowing * x * (1 - x)
    m['eps1'] = GAN['a'] / m['a'] - 1
    m['eps3'] = GAN['c'] / m['c'] - 1
    m['dP0'] = m['P'] * (m['a'] / GAN['a'])**2 - GAN['P']
    m.update(changes)
    return m


def full_tensors(m):
    C6 = np.zeros((6, 6))
    C6[0, 0] = C6[1, 1] = m['C11']
    C6[0, 1] = C6[1, 0] = m['C12']
    C6[0, 2] = C6[2, 0] = C6[1, 2] = C6[2, 1] = m['C13']
    C6[2, 2] = m['C33']
    C6[3, 3] = C6[4, 4] = m['C44']
    C6[5, 5] = (m['C11'] - m['C12']) / 2
    e6 = np.zeros((3, 6))
    e6[2, 0] = e6[2, 1] = m['e31']
    e6[2, 2] = m['e33']
    e6[0, 4] = e6[1, 3] = m['e15']
    C4 = C6[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]
    return C4, e6[:, VOIGT]


def rotation(theta, phi=0.0):
    s, c = np.sin(theta), np.cos(theta)
    sp, cp = np.sin(phi), np.cos(phi)
    return np.array([[c * cp, c * sp, -s], [-sp, cp, 0], [s * cp, s * sp, c]])


def rotated_tensors(m, R):
    C4, e3 = full_tensors(m)
    Cr = np.einsum('ia,jb,kc,ld,abcd->ijkl', R, R, R, R, C4, optimize=True)
    er = np.einsum('ia,jb,kc,abc->ijk', R, R, R, e3, optimize=True)
    return Cr, er


def solve_rotated(m, theta, phi=0.0):
    """Step and crystal-frame strain from fully rotated tensors."""
    R = rotation(theta, phi)
    Cr, er = rotated_tensors(m, R)
    strain = R @ np.diag([m['eps1'], m['eps1'], m['eps3']]) @ R.T
    strain[2, :] = 0
    strain[:, 2] = 0
    traction = np.einsum('iab,ab->i', Cr[:, 2], strain)
    g = np.linalg.solve(Cr[:, 2, :, 2], -traction)
    strain[:, 2] += g / 2
    strain[2, :] += g / 2
    step = np.sum(er[2] * strain) + m['dP0'] * np.cos(theta)
    return step, R.T @ strain @ R


def step_rotated(m, theta, phi=0.0):
    return solve_rotated(m, theta, phi)[0]


def polynomials(m):
    """N, D and the numerators of g_x/sin(theta), g_z/cos(theta)."""
    t = Polynomial([0., 1.])
    u = 1 - t
    K = m['C13'] + m['C44']
    S1 = (m['C11'] + m['C12']) * m['eps1'] + m['C13'] * m['eps3']
    S3 = 2 * m['C13'] * m['eps1'] + m['C33'] * m['eps3']
    A = m['C11'] * t + m['C44'] * u
    B = m['C44'] * t + m['C33'] * u
    D = A * B - K**2 * t * u
    n1 = -(S1 * B - K * S3 * u)
    n3 = -(S3 * A - K * S1 * t)
    base = m['dP0'] + 2 * m['e31'] * m['eps1'] + m['e33'] * m['eps3']
    N = (base * D + m['e31'] * t * n1 + m['e33'] * u * n3
         + m['e15'] * t * (n1 + n3))
    return N, D, n1, n3


def crossings(m):
    """Tilts in degrees, strictly between 0 and 90, where N vanishes."""
    roots = polynomials(m)[0].roots()
    good = [r.real for r in roots if abs(r.imag) < 1e-10 and 0 < r.real < 1]
    return sorted(np.degrees(np.arcsin(np.sqrt(r))) for r in good)


def end_values(m):
    S1 = (m['C11'] + m['C12']) * m['eps1'] + m['C13'] * m['eps3']
    S3 = 2 * m['C13'] * m['eps1'] + m['C33'] * m['eps3']
    F0 = m['dP0'] + 2 * m['eps1'] * (m['e31'] - m['e33'] * m['C13'] / m['C33'])
    slope = -(S3 - m['C13'] * S1 / m['C11']) / m['C44']
    rest = (m['dP0'] + m['e31'] * (2 * m['eps1'] - S1 / m['C11'])
            + m['e33'] * m['eps3'])
    return F0, rest + m['e15'] * slope, -rest / slope


def field(step, kappa=KAPPA):
    """Well field in MV/cm, barriers free of field."""
    return -step / (sc.epsilon_0 * kappa) * 1e-8


def coupled_field(m, theta):
    """Well field in MV/cm with the converse piezoelectric stress included."""
    C4, e3 = full_tensors(m)
    n = rotation(theta)[2]
    misfit = np.diag([m['eps1'], m['eps1'], m['eps3']])
    q = np.einsum('ijk,i,k->j', e3, n, n)
    M = np.zeros((4, 4))
    M[:3, :3] = np.einsum('ijkl,j,l->ik', C4, n, n)
    M[:3, 3] = -q                       # GPa per (GV/m)
    M[3, :3] = q
    M[3, 3] = sc.epsilon_0 * KAPPA * 1e9
    rhs = np.zeros(4)
    rhs[:3] = -np.einsum('ijkl,kl,j->i', C4, misfit, n)
    rhs[3] = -(m['dP0'] * n[2] + np.einsum('ijk,jk,i->', e3, misfit, n))
    return np.linalg.solve(M, rhs)[3] * 10


X = 0.2
layer = make_layer(X)
rng = np.random.default_rng(4)

# Closed forms of the rotated components against full tensor rotation.
for th in (0.3, 0.8, 1.3):
    s, c = np.sin(th), np.cos(th)
    w = c * c - s * s
    Cr, er = rotated_tensors(layer, rotation(th))
    C11, C12, C13, C33, C44 = (layer[k] for k in
                               ('C11', 'C12', 'C13', 'C33', 'C44'))
    e31, e33, e15 = layer['e31'], layer['e33'], layer['e15']
    H = C13 + 2 * C44
    pairs = [
        (Cr[2, 2, 2, 2], C11 * s**4 + C33 * c**4 + 2 * H * s**2 * c**2),
        (Cr[0, 2, 0, 2], (C11 + C33 - 2 * C13) * s**2 * c**2 + C44 * w**2),
        (Cr[2, 2, 0, 2], s * c * (C11 * s**2 - C33 * c**2 + H * w)),
        (Cr[0, 0, 2, 2], (C11 + C33 - 4 * C44) * s**2 * c**2
         + C13 * (s**4 + c**4)),
        (Cr[0, 0, 0, 2], s * c * (C11 * c**2 - C33 * s**2 - H * w)),
        (Cr[1, 1, 2, 2], C12 * s**2 + C13 * c**2),
        (Cr[1, 1, 0, 2], s * c * (C12 - C13)),
        (er[2, 0, 0], c * (e31 * c**2 + e33 * s**2 - 2 * e15 * s**2)),
        (er[2, 1, 1], e31 * c),
        (er[2, 2, 2], c * (e31 * s**2 + e33 * c**2 + 2 * e15 * s**2)),
        (er[2, 0, 2], s * ((e31 - e33) * c**2 + e15 * w))]
    for numeric, closed in pairs:
        assert abs(numeric - closed) < 1e-10 * (1 + abs(closed))

# Quadratic-ratio law against rotated tensors; independence of azimuth.
N, D, n1, n3 = polynomials(layer)
for deg in (0, 10, 35, 45, 60, 80):
    th = np.radians(deg)
    t = np.sin(th)**2
    assert abs(step_rotated(layer, th) - np.cos(th) * N(t) / D(t)) < 1e-13
    assert abs(step_rotated(layer, th, 0.37) - step_rotated(layer, th)) < 1e-13
assert min(D(np.linspace(0, 1, 201))) > 0

# Direct minimisation of elastic energy (strain in percent) as a third road.
C4, e3 = full_tensors(layer)
misfit = np.diag([layer['eps1'], layer['eps1'], layer['eps3']])
for deg in (25, 65):
    n = rotation(np.radians(deg))[2]

    def strain_of(g):
        return misfit + (np.outer(n, g) + np.outer(g, n)) / 200

    def energy(g):
        eps = 100 * strain_of(g)
        return 0.5 * np.einsum('ij,ijkl,kl->', eps, C4, eps) / 100

    best = minimize(energy, np.zeros(3), method='BFGS', options={'gtol': 1e-6})
    direct = (np.einsum('i,ijk,jk->', n, e3, strain_of(best.x))
              + layer['dP0'] * n[2])
    assert abs(direct - step_rotated(layer, np.radians(deg))) < 1e-6

# Flux of spontaneous polarisation through a deformed plane, any relaxation g,
# and its independence of a common fraction of the polarisation quantum.
for fraction in (0.0, 0.75):
    def shifted(P, a):
        return P + fraction * sc.e / (np.sqrt(3) / 2 * (a * 1e-10)**2)
    for deg in (0, 40, 75):
        n = rotation(np.radians(deg))[2]
        g = 0.05 * rng.normal(size=3)
        Fdef = (np.eye(3) + np.outer(g, n)) @ (np.eye(3) + misfit)
        flux = n @ Fdef @ np.array([0, 0, shifted(layer['P'], layer['a'])])
        jump = flux / np.linalg.det(Fdef) - shifted(GAN['P'], GAN['a']) * n[2]
        assert abs(jump - layer['dP0'] * n[2]) < 1e-12

# End values, crossing, and exact zero at 90 degrees for varied constants.
F0, F1, e15_limit = end_values(layer)
th = np.radians(89.9)
assert abs(step_rotated(layer, 0.0) - F0) < 1e-13
assert abs(step_rotated(layer, th) / np.cos(th) - F1) < 1e-5
assert F0 > 0 > F1
theta_zero = crossings(layer)
assert len(theta_zero) == 1
theta_zero = theta_zero[0]
bracketed = np.degrees(brentq(lambda a: step_rotated(layer, a), 0.1, 1.5))
assert abs(bracketed - theta_zero) < 1e-6
assert 35 < theta_zero < 50
for _ in range(5):
    varied = {k: layer[k] * rng.uniform(0.8, 1.2)
              for k in ('C13', 'C44', 'e31', 'e33', 'e15', 'dP0')}
    assert abs(step_rotated(make_layer(X, **varied), np.pi / 2)) < 1e-14
assert (step_rotated(layer, np.radians(89))
        * step_rotated(layer, np.radians(91)) < 0)

# Number of interior zeros for several e15, from sign changes on a grid.
grid = np.radians(np.arange(0, 90))
for value in (-0.4, -0.2, 0.0, 0.3):
    trial = make_layer(X, e15=value)
    signs = np.sign([step_rotated(trial, a) for a in grid])
    assert np.sum(signs[1:] != signs[:-1]) == sum(
        r < 89 for r in crossings(trial))

# e15 that places the zero at 45 degrees (the step is linear in e15).
p0 = step_rotated(make_layer(X, e15=0.0), np.pi / 4)
p1 = step_rotated(make_layer(X, e15=1.0), np.pi / 4)
e15_for_45 = -p0 / (p1 - p0)
assert min(abs(r - 45) for r in crossings(make_layer(X, e15=e15_for_45))) < 1e-6

# Electromechanical coupling leaves the zero in place; atomic-unit field law.
assert abs(coupled_field(layer, np.radians(theta_zero))) < 1e-8
E_c = field(F0)
E_c_coupled = coupled_field(layer, 0.0)
a0 = sc.physical_constants['Bohr radius'][0]
E_unit = sc.physical_constants['atomic unit of electric field'][0]
E_atomic = -4 * np.pi * (F0 * a0**2 / sc.e) / KAPPA
assert abs(E_atomic * E_unit * 1e-8 / E_c - 1) < 1e-7

# Contributions at the crossing, each along the growth normal.
tz = np.radians(theta_zero)
zero_step, eps = solve_rotated(layer, tz)
s, c = np.sin(tz), np.cos(tz)
parts = [layer['dP0'] * c, layer['e31'] * (eps[0, 0] + eps[1, 1]) * c,
         layer['e33'] * eps[2, 2] * c, 2 * layer['e15'] * eps[0, 2] * s]
assert abs(sum(parts)) < 1e-12

# Neglected effects, sized with rough coefficients.
quadratic = 9.0 * layer['eps1']**2     # rough c-plane coefficient 9 C/m^2
theta_quad = crossings(make_layer(X, dP0=layer['dP0'] + quadratic))
theta_linear = crossings(make_layer(X, bowing=0.0))
spread = []
for f in itertools.product((0.8, 1.0, 1.2), repeat=3):
    spread += crossings(make_layer(X, e31=f[0] * layer['e31'],
                                   e33=f[1] * layer['e33'],
                                   e15=f[2] * layer['e15']))
dtheta = np.radians(1.0)
field_slope = (field(step_rotated(layer, tz + dtheta))
               - field(step_rotated(layer, tz - dtheta))) / 2
screen_field = sc.e * 1e16 / (sc.epsilon_0 * KAPPA) * 1e-8
thermal = X * (5.6e-6 - 3.8e-6) * 100 / abs(layer['eps1'])
kappa_c, kappa_a = 10.4, 9.5
shear_stress = 2 * layer['C44'] * eps[0, 2]
b = GAN['a'] / 10


def slip_balance(h):
    line = layer['C44'] * b / (2 * np.pi * (1 - 0.25)) * (np.log(h / b) + 1)
    return abs(shear_stress) * h / s - line


critical_nm = brentq(slip_balance, b, 1000.0)


def show(values):
    return ', '.join(f'{v:.1f}' for v in values) if values else 'none'


print(f'In fraction {X}; well width {WELL_NM} nm; permittivity {KAPPA}')
print('GaN, InN a:', GAN['a'], INN['a'], ' c:', GAN['c'], INN['c'], 'angstrom')
for name, mat in (('GaN', GAN), ('InN', INN), ('layer', layer)):
    print(name, 'C11 C12 C13 C33 C44 (GPa):',
          *[f'{mat[k]:.1f}' for k in ('C11', 'C12', 'C13', 'C33', 'C44')])
    print(name, 'e31 e33 e15 Psp (uC/cm2):',
          *[f'{100 * mat[k]:.2f}' for k in ('e31', 'e33', 'e15', 'P')])
print(f'Psp bowing (rough): {100 * BOWING:.1f} uC/cm2')
print(f'layer a, c: {layer["a"]:.4f}, {layer["c"]:.4f} angstrom')
print(f'misfit eps1, eps3: {100*layer["eps1"]:.3f}, {100*layer["eps3"]:.3f} %')
print(f'spontaneous step dP0: {100 * layer["dP0"]:.3f} uC/cm2')
print(f'F(0), F(1): {100 * F0:.3f}, {100 * F1:.3f} uC/cm2')
print('N(t)/D(0), coefficients of 1, t, t^2 (uC/cm2):',
      *[f'{100 * v / D(0):.4f}' for v in N.coef])
print(f'crossing tilt: {theta_zero:.2f} deg; other zero: 90 deg (tested)')
print('at crossing: spont, e31, e33, e15 parts (uC/cm2):',
      *[f'{100 * v:.3f}' for v in parts])
print('at crossing: exx eyy ezz 2exz (%):',
      *[f'{100 * v:.3f}' for v in
        (eps[0, 0], eps[1, 1], eps[2, 2], 2 * eps[0, 2])])
ratio = GAN['c'] / GAN['a']
planes = [('(0001)', 0.0), ('(11-24)', ratio / 2),
          ('(10-12)', ratio / np.sqrt(3)), ('(11-22)', ratio),
          ('(10-11)', 2 * ratio / np.sqrt(3)),
          ('(20-21)', 4 * ratio / np.sqrt(3))]
for name, tangent in planes:
    a = np.arctan(tangent)
    P = step_rotated(layer, a)
    print(f'{name}: tilt {np.degrees(a):.1f} deg, step {100 * P:.3f} uC/cm2, '
          f'field {field(P):.3f} MV/cm')
for value in (-0.4, -0.3, -0.2, -0.1, 0.0, 0.2):
    print(f'layer e15 {100 * value:.0f} uC/cm2: interior zeros (deg)',
          show(crossings(make_layer(X, e15=value))))
print(f'e15 for zero at 45 deg: {100 * e15_for_45:.2f} uC/cm2')
print(f'e15 where F(1)=0: {100 * e15_limit:.2f} uC/cm2')
for x in (0.1, 0.3):
    print(f'In fraction {x}: crossing (deg)', show(crossings(make_layer(x))))
print('no Psp bowing: crossing (deg)', show(theta_linear))
print(f'quadratic piezo, rough: {100 * quadratic:.3f} uC/cm2 on c-plane;',
      'crossing if same along c at all tilts (deg)', show(theta_quad))
print(f'e31,e33,e15 each +-20%: crossing {min(spread):.1f} to '
      f'{max(spread):.1f} deg')
print(f'c-plane field with coupling: {E_c_coupled:.3f} MV/cm, change '
      f'{100 * (E_c_coupled / E_c - 1):.1f} %')
print(f'c-plane drop over well: {abs(E_c) * WELL_NM / 10:.3f} eV;',
      'rough gap 2.7 eV')
print(f'c-plane field / rough breakdown 3.3 MV/cm: {abs(E_c) / 3.3:.2f}')
print(f'c-plane sheet charge: {F0 / sc.e * 1e-4:.3e} cm^-2')
print(f'field slope at crossing: {field_slope:.4f} MV/cm per deg')
print(f'field of 1e12 cm^-2 electrons and holes at opposite well faces: {screen_field:.3f} MV/cm')
print(f'misfit change over 100 K (rough expansion): {100 * thermal:.2f} %')
print(f'permittivity c/a {kappa_c}/{kappa_a} (rough): field spread '
      f'{100 * (kappa_c / kappa_a - 1):.1f} %')
print(f'basal shear stress at crossing: {shear_stress:.2f} GPa')
print(f'buried-well slip limit (rough; isotropic, with core term, Burgers vector in tilt plane): {critical_nm:.1f} nm')
print('PASS')
```

It prints:

```
In fraction 0.2; well width 3.0 nm; permittivity 10.0
GaN, InN a: 3.189 3.545  c: 5.185 5.703 angstrom
GaN C11 C12 C13 C33 C44 (GPa): 390.0 145.0 106.0 398.0 105.0
GaN e31 e33 e15 Psp (uC/cm2): -37.00 67.00 -30.00 -3.40
InN C11 C12 C13 C33 C44 (GPa): 223.0 115.0 92.0 224.0 48.0
InN e31 e33 e15 Psp (uC/cm2): -45.00 81.00 -40.00 -4.20
layer C11 C12 C13 C33 C44 (GPa): 356.6 139.0 103.2 363.2 93.6
layer e31 e33 e15 Psp (uC/cm2): -38.60 69.80 -32.00 -2.92
Psp bowing (rough): 4.0 uC/cm2
layer a, c: 3.2602, 5.2886 angstrom
misfit eps1, eps3: -2.184, -1.959 %
spontaneous step dP0: 0.348 uC/cm2
F(0), F(1): 2.900, -3.426 uC/cm2
N(t)/D(0), coefficients of 1, t, t^2 (uC/cm2): 2.9004 -6.4915 0.2272
crossing tilt: 42.36 deg; other zero: 90 deg (tested)
at crossing: spont, e31, e33, e15 parts (uC/cm2): 0.257 0.673 -0.113 -0.817
at crossing: exx eyy ezz 2exz (%): -0.176 -2.184 -0.220 3.788
(0001): tilt 0.0 deg, step 2.900 uC/cm2, field -3.276 MV/cm
(11-24): tilt 39.1 deg, step 0.225 uC/cm2, field -0.254 MV/cm
(10-12): tilt 43.2 deg, step -0.054 uC/cm2, field 0.061 MV/cm
(11-22): tilt 58.4 deg, step -0.753 uC/cm2, field 0.851 MV/cm
(10-11): tilt 62.0 deg, step -0.826 uC/cm2, field 0.933 MV/cm
(20-21): tilt 75.1 deg, step -0.732 uC/cm2, field 0.827 MV/cm
layer e15 -40 uC/cm2: interior zeros (deg) 39.6
layer e15 -30 uC/cm2: interior zeros (deg) 43.2
layer e15 -20 uC/cm2: interior zeros (deg) 47.9
layer e15 -10 uC/cm2: interior zeros (deg) 54.5
layer e15 0 uC/cm2: interior zeros (deg) 64.8
layer e15 20 uC/cm2: interior zeros (deg) none
e15 for zero at 45 deg: -25.76 uC/cm2
e15 where F(1)=0: 8.57 uC/cm2
In fraction 0.1: crossing (deg) 43.4
In fraction 0.3: crossing (deg) 41.3
no Psp bowing: crossing (deg) 34.9
quadratic piezo, rough: 0.429 uC/cm2 on c-plane; crossing if same along c at all tilts (deg) 47.2
e31,e33,e15 each +-20%: crossing 38.0 to 47.8 deg
c-plane field with coupling: -3.227 MV/cm, change -1.5 %
c-plane drop over well: 0.983 eV; rough gap 2.7 eV
c-plane field / rough breakdown 3.3 MV/cm: 0.99
c-plane sheet charge: 1.810e+13 cm^-2
field slope at crossing: 0.0743 MV/cm per deg
field of 1e12 cm^-2 electrons and holes at opposite well faces: 0.181 MV/cm
misfit change over 100 K (rough expansion): 0.16 %
permittivity c/a 10.4/9.5 (rough): field spread 9.5 %
basal shear stress at crossing: 3.55 GPa
buried-well slip limit (rough; isotropic, with core term, Burgers vector in tilt plane): 4.3 nm
PASS
```
